# The Lamb shift in multipolar gauge: three divergences and Bethe's logarithm: test program

```python
"""
Lamb shift of one bound electron in multipolar gauge (dipole approximation).
Result under test, for mode cutoff W and transition frequencies a = E_m - E_n:
  self-term + second-order dipole shift
    = C [ (3/4) W^2 - <p^2> W + sum_m a^3 |r_mn|^2 ln|(W + a)/a| ]
in atomic units, where C = e^2/(6 pi^2 eps0 c^3) in SI. The W^3 parts cancel,
W^2 is common to all states, W is the electromagnetic mass, the log remains.
Model: electron in the field of a fixed point charge +e; states 1s, 2s, 2p.
"strength" means |r_mn|^2 summed over final and averaged over initial m_l.
"""
import numpy as np
from math import gamma, factorial, pi, sqrt, log
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh

# ---------- one field mode: minimal coupling against multipolar coupling ----
def ladder(size):
    return np.diag(np.sqrt(np.arange(1.0, size)), 1)

n_matter, n_photon, mode_freq = 40, 16, 1.3
b = ladder(n_matter)
x = (b + b.T) / sqrt(2)
p = 1j * (b.T - b) / sqrt(2)
potential = x @ x / 2 + 0.05 * np.linalg.matrix_power(x, 4)
h_matter = (p @ p).real / 2 + potential
a_ph = ladder(n_photon)
field = a_ph + a_ph.T
number = np.diag(np.arange(float(n_photon)))
one_m, one_p = np.eye(n_matter), np.eye(n_photon)

def minimal_levels(g):
    kinetic = np.kron(p, one_p) + g * np.kron(one_m, field)
    h = kinetic @ kinetic / 2 + np.kron(potential, one_p)
    return np.linalg.eigvalsh(h + mode_freq * np.kron(one_m, number))

def multipolar_levels(g, self_term=True):
    h = np.kron(h_matter, one_p) + mode_freq * np.kron(one_m, number)
    h = h + 1j * mode_freq * g * np.kron(x, a_ph - a_ph.T)
    if self_term:
        h = h + mode_freq * g**2 * np.kron(x @ x, one_p)
    return np.linalg.eigvalsh(h)

g_strong, g_weak = 0.3, 0.01
e_min = minimal_levels(g_strong)[:5]
e_mul = multipolar_levels(g_strong)[:5]
e_cut = multipolar_levels(g_strong, False)[:5]
assert np.max(np.abs(e_min - e_mul)) < 1e-5      # finite basis
assert abs(e_cut[0] - e_min[0]) > 1e-2           # self-term is needed
levels, vectors = np.linalg.eigh(h_matter)
gaps = levels - levels[0]
x_row = vectors.T @ x @ vectors[:, 0]
shift_formula = g_weak**2 * mode_freq * np.sum(gaps * x_row**2 / (gaps + mode_freq))
shift_diag = multipolar_levels(g_weak)[0] - levels[0]
assert abs(shift_diag / shift_formula - 1) < 1e-3   # next order is g^4

def free_electron_energy(momentum, g):
    k = momentum * one_p + g * field
    return np.linalg.eigvalsh(k @ k / 2 + mode_freq * number)[0]

g_free, p_free = 0.02, 0.5
free_shift = (free_electron_energy(p_free, g_free)
              - free_electron_energy(0.0, g_free) - p_free**2 / 2)
assert abs(free_shift / (-g_free**2 * p_free**2 / mode_freq) - 1) < 1e-2

# ---------- mode sums in a periodic box of side 2 pi ------------------------
k_cut = 30.5
grid = np.arange(-31.0, 32.0)
kx, ky, kz = np.meshgrid(grid, grid, grid, indexing="ij")
k2 = kx**2 + ky**2 + kz**2
inside = (k2 > 0) & (k2 < k_cut**2)
volume = (2 * pi)**3
transverse_sum = np.sum(1 - kz[inside]**2 / k2[inside]) / volume
vector_potential_sum = np.sum(2 / np.sqrt(k2[inside])) / volume
ratio_self = transverse_sum / (k_cut**3 / (9 * pi**2))
ratio_a2 = vector_potential_sum / (k_cut**2 / (2 * pi**2))
assert abs(ratio_self - 1) < 1e-2 and abs(ratio_a2 - 1) < 1e-2  # rough sphere

# ---------- Coulomb model: exact dipole strengths, atomic units -------------
# reduced radial functions: sum of coefficient * r^power * exp(-r/n)
states = {"1s": (1, 0, {1: 2.0}),
          "2s": (2, 0, {1: 1 / sqrt(2), 2: -1 / sqrt(8)}),
          "2p": (2, 1, {2: 1 / sqrt(24)})}
N_BOUND = 200

def moment(name, q):
    n0, _, coef = states[name]
    return sum(c * d * gamma(i + j + q + 1) / (2 / n0)**(i + j + q + 1)
               for i, c in coef.items() for j, d in coef.items())

def bound_radial_squared(name, l, n):
    n0, _, coef = states[name]
    s = 1 / n0 + 1 / n
    z = 2 / (n * s)
    total = 0.0
    for j, c in coef.items():
        power = j + l + 3
        term = series = 1.0
        for i in range(n - l - 1):
            term *= (l + 1 - n + i) * (power + i) * z / ((2*l + 2 + i) * (i + 1))
            series += term
        total += c * gamma(power) / s**power * series
    norm2 = (2 / n)**(2*l + 3) / (2 * factorial(2*l + 1)**2)
    for q in range(1, l + 1):
        norm2 *= n**2 - q**2
    return norm2 * total**2

def continuum_radial_squared(name, l, k):
    """Per unit energy, for final momentum k (array)."""
    n0, _, coef = states[name]
    beta = 1 / n0
    s = beta + 1j * k
    z = 2j * k / s
    a = l + 1 + 1j / k
    theta = np.arctan(k / beta)
    total = 0
    for j, c in coef.items():
        power = j + l + 3
        m = power - (2*l + 2)
        term = np.ones_like(z)
        series = term.copy()
        for i in range(m):
            term = term * (2*l + 2 - a + i) * (i - m) * z / ((2*l + 2 + i) * (i + 1))
            series = series + term
        total = total + c * gamma(power) / s**power * np.exp(2j*theta*(a + m)) * series
    norm2 = 4 * k**(2*l) * 4**l / (1 - np.exp(-2*pi/k)) / factorial(2*l + 1)**2
    for q in range(1, l + 1):
        norm2 = norm2 * (q**2 + 1 / k**2)
    return norm2 * total.real**2

nodes, weights = np.polynomial.legendre.leggauss(400)
t = (nodes + 1) / 2
k_grid = t / (1 - t)**2
de_grid = k_grid * (1 + t) / (1 - t)**3 * weights / 2

def spectrum(name):
    n0, l0, _ = states[name]
    e0 = -0.5 / n0**2
    freq, strength = [], []
    for l in (l0 - 1, l0 + 1):
        if l < 0:
            continue
        angular = max(l, l0) / (2*l0 + 1)
        for n in range(l + 1, N_BOUND + 1):
            freq.append(-0.5 / n**2 - e0)
            strength.append(angular * bound_radial_squared(name, l, n))
        # Rydberg levels above N_BOUND join smoothly to the continuum
        edge = 0.5 / (N_BOUND + 0.5)**2
        density = continuum_radial_squared(name, l, np.array([1e-3]))[0]
        freq.append(-edge / 2 - e0)
        strength.append(angular * density * edge)
        freq.extend(k_grid**2 / 2 - e0)
        strength.extend(angular * continuum_radial_squared(name, l, k_grid) * de_grid)
    return np.array(freq), np.array(strength)

def log_sum(freq, strength, cutoff):
    use = freq != 0
    f, s = freq[use], strength[use]
    return np.sum(f**3 * s * np.log(np.abs((cutoff + f) / f)))

def multipolar_shift_direct(name, freq, strength, cutoff):
    """Self-term plus second-order shift by quadrature over frequency."""
    up = freq >= 0
    f, s = freq[up], strength[up]
    second = quad(lambda w: np.sum(s * w**3 / (w + f)), 0, cutoff,
                  epsabs=1e-9, epsrel=1e-11, limit=300)[0]
    for fd, sd in zip(freq[~up], strength[~up]):
        second += sd * quad(lambda w: w**3, 0, cutoff, weight="cauchy", wvar=-fd)[0]
    return moment(name, 2) * cutoff**3 / 3 - second

test_cutoff = 10.0
data, sums, direct, formula, bethe = {}, {}, {}, {}, {}
for name, (n0, l0, coef) in states.items():
    assert abs(moment(name, 0) - 1) < 1e-12
    freq, strength = spectrum(name)
    data[name] = (freq, strength)
    sums[name] = [np.sum(freq**q * strength) for q in range(4)]
    p2 = 2 * (-0.5 / n0**2 + moment(name, -1))
    half_laplacian = coef.get(1, 0.0)**2 / 2      # 2 pi |psi(0)|^2
    expected = [moment(name, 2), 1.5, p2, half_laplacian]
    for got, want in zip(sums[name], expected):
        assert abs(got - want) < 1e-5 * max(1, abs(want)), (name, got, want)
    direct[name] = multipolar_shift_direct(name, freq, strength, test_cutoff)
    formula[name] = (0.75 * test_cutoff**2 - p2 * test_cutoff
                     + log_sum(freq, strength, test_cutoff))
    assert abs(direct[name] - formula[name]) < 1e-3, (name, direct, formula)
    use = freq != 0
    bethe[name] = n0**3 / 2 * np.sum(freq[use]**3 * strength[use]
                                     * np.log(2 * np.abs(freq[use])))

# ---------- minimal coupling for 1s in an unrelated finite basis ------------
# p-wave functions r^2 exp(-lam r); velocity matrix elements
lam = 0.15 * 1.7**np.arange(17)
pair = lam[:, None] + lam[None, :]
scale = np.sqrt((2 * lam)**5 / 24)
norm = np.outer(scale, scale)
overlap = norm * 24 / pair**5
hamiltonian = norm * (12 * np.outer(lam, lam) / pair**5 - 6 / pair**4)
e_basis, c_basis = eigh(hamiltonian, overlap)
velocity2 = (c_basis.T @ (scale * (-12) / (lam + 1)**4))**2
gap = e_basis + 0.5
minimal_1s = 0.75 * test_cutoff**2 - np.sum(
    velocity2 * (test_cutoff - gap * np.log((test_cutoff + gap) / gap)))
assert abs(minimal_1s - direct["1s"]) < 1e-3

# ---------- approach of the logarithm to its large-cutoff form --------------
big = 1e8
excess_coefficient = {}
for name in ("1s", "2s"):
    f, s = data[name]
    excess_coefficient[name] = (np.sum(f**3 * s * np.log1p(f / big))
                                / sums[name][3] * sqrt(big))
    assert abs(excess_coefficient[name] / (4 * sqrt(2)) - 1) < 5e-3

# ---------- SI numbers at cutoff energy m c^2 -------------------------------
e, me, hbar, eps0, c = sc.e, sc.m_e, sc.hbar, sc.epsilon_0, sc.c
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
alpha = sc.fine_structure
prefactor = e**2 * a0**2 * (hartree / hbar)**3 / (6 * pi**2 * eps0 * c**3)
cutoff = me * c**2 / hartree
mass_ratio = e**2 * (me * c**2 / hbar) / (3 * pi**2 * eps0 * c**3) / me
to_mhz = 1 / sc.h / 1e6
shift, shift_finite = {}, {}
for name, (n0, l0, _) in states.items():
    f, s = data[name]
    use = f != 0
    log_part = np.sum(f[use]**3 * s[use] * np.log(cutoff / np.abs(f[use])))
    shift[name] = prefactor * log_part * to_mhz
    shift_finite[name] = prefactor * log_sum(f, s, cutoff) * to_mhz
    leading = log(2 / alpha**2) if l0 == 0 else 0.0
    closed = 4 * alpha**5 * me * c**2 / (3 * pi * n0**3) * (leading - bethe[name])
    assert abs(shift[name] - closed * to_mhz) < 1e-4 * abs(shift["1s"])

print(f"One mode: frequency {mode_freq}, coupling {g_strong} (oscillator units)")
print(f"  ground level, minimal coupling      {e_min[0]:.6f}")
print(f"  ground level, multipolar            {e_mul[0]:.6f}")
print(f"  ground level, self-term left out    {e_cut[0]:.6f}")
print(f"  weak coupling {g_weak}: shift diagonalized {shift_diag:.5e}, formula {shift_formula:.5e}")
print(f"Box sum / integral: self-term {ratio_self:.4f}, A^2 {ratio_a2:.4f}")
print("Sums of a^q |r_mn|^2, q = 0,1,2,3 (atomic units)")
for name in states:
    print(f"  {name}: " + "  ".join(f"{abs(v) if abs(v) < 5e-7 else v:.6f}" for v in sums[name]))
print(f"Shift / C at cutoff {test_cutoff:.0f} hartree (atomic units)")
for name in states:
    print(f"  {name}: quadrature {direct[name]:.5f}, formula {formula[name]:.5f}")
print(f"  1s, minimal coupling in finite basis: {minimal_1s:.5f}")
print(f"Inverse fine-structure constant       {1/alpha:.4f}")
print(f"Cutoff energy m c^2                   {me*c**2/e:.5e} eV")
print(f"Prefactor C in energy units           {prefactor/e:.5e} eV")
print(f"Electromagnetic mass / electron mass  {mass_ratio:.6f}")
print("Parts at this cutoff (eV): self-term, quadratic, linear, logarithm")
for name in states:
    parts = [moment(name, 2) * cutoff**3 / 3, 0.75 * cutoff**2,
             -sums[name][2] * cutoff]
    print(f"  {name}: " + "  ".join(f"{prefactor*v/e:.4e}" for v in parts)
          + f"  {shift[name]/to_mhz/e:.4e}")
print("Bethe logarithm (frequencies in rydberg, dimensionless)")
for name in states:
    print(f"  {name}: {bethe[name]:.5f}")
for name in ("1s", "2s"):
    print(f"Mean excitation energy {name}: {np.exp(bethe[name])*hartree/2/e:.2f} eV")
print("Level shift (MHz): large-cutoff form; finite-cutoff logarithm")
for name in states:
    print(f"  {name}: {shift[name]:.2f}; {shift_finite[name]:.2f}")
print(f"Splitting 2s - 2p, large-cutoff form  {shift['2s']-shift['2p']:.2f} MHz")
print(f"Same splitting                        {(shift['2s']-shift['2p'])/to_mhz/e:.4e} eV")
doubling = prefactor * sums["2s"][3] * log(2) * to_mhz
print(f"Change of 2s shift on doubling cutoff {doubling:.2f} MHz")
print(f"Cutoff-excess coefficient 1s, 2s      {excess_coefficient['1s']:.4f}, {excess_coefficient['2s']:.4f}")
print(f"  its limit 4 sqrt(2)                 {4*sqrt(2):.4f}")
print("every check passed")
```

Running it gives:

```
One mode: frequency 1.3, coupling 0.3 (oscillator units)
  ground level, minimal coupling      0.556570
  ground level, multipolar            0.556570
  ground level, self-term left out    0.502993
  weak coupling 0.01: shift diagonalized 2.68375e-05, formula 2.68378e-05
Box sum / integral: self-term 1.0014, A^2 1.0004
Sums of a^q |r_mn|^2, q = 0,1,2,3 (atomic units)
  1s: 3.000000  1.500000  1.000000  2.000000
  2s: 42.000000  1.500000  0.250000  0.250000
  2p: 30.000000  1.500000  0.250000  0.000000
Shift / C at cutoff 10 hartree (atomic units)
  1s: quadrature 67.42850, formula 67.42850
  2s: quadrature 72.84302, formula 72.84300
  2p: quadrature 72.51068, formula 72.51065
  1s, minimal coupling in finite basis: 67.42851
Inverse fine-structure constant       137.0360
Cutoff energy m c^2                   5.10999e+05 eV
Prefactor C in energy units           2.24391e-06 eV
Electromagnetic mass / electron mass  0.003097
Parts at this cutoff (eV): self-term, quadratic, linear, logarithm
  1s: 1.4860e+07  5.9348e+02  -4.2138e-02  3.3881e-05
  2s: 2.0804e+08  5.9348e+02  -1.0535e-02  4.3318e-06
  2p: 1.4860e+08  5.9348e+02  -1.0535e-02  1.6839e-08
Bethe logarithm (frequencies in rydberg, dimensionless)
  1s: 2.98413
  2s: 2.81177
  2p: -0.03002
Mean excitation energy 1s: 268.97 eV
Mean excitation energy 2s: 226.39 eV
Level shift (MHz): large-cutoff form; finite-cutoff logarithm
  1s: 8192.35; 8236.01
  2s: 1047.42; 1052.88
  2p: 4.07; 4.07
Splitting 2s - 2p, large-cutoff form  1043.35 MHz
Same splitting                        4.3150e-06 eV
Change of 2s shift on doubling cutoff 94.02 MHz
Cutoff-excess coefficient 1s, 2s      5.6532, 5.6532
  its limit 4 sqrt(2)                 5.6569
every check passed
```
